# Residual Weibull Life after Burn-in: Improvement Below Slope One, Loss Above

## Theorem

Let the life \(T\) of a part at use conditions follow the Weibull law

\[
S(t)=P(T>t)=e^{-H(t)},\qquad H(t)=\left(\frac{t}{\eta}\right)^{\beta},\qquad h(t)=H'(t)=\frac{\beta}{\eta}\left(\frac{t}{\eta}\right)^{\beta-1}.
\]

Here \(\beta>0\) is the slope, \(\eta\) is the time at which 63.2 % have failed, \(H\) is the cumulative hazard and \(h\) the hazard. A burn-in ages each part by the equivalent of \(a>0\) hours of use, and the failed parts are removed. The survivors then live a further time \(t\) with probability

\[
S_a(t)=\exp\left\{-\left[\left(\frac{a+t}{\eta}\right)^{\beta}-\left(\frac{a}{\eta}\right)^{\beta}\right]\right\}. \tag{1}
\]

For every \(t>0\),

\[
S_a(t)>S(t)\ \text{ if }\beta<1,\qquad S_a(t)=S(t)\ \text{ if }\beta=1,\qquad S_a(t)<S(t)\ \text{ if }\beta>1. \tag{2}
\]

The quantiles and the mean of the residual life are ordered in the same way.

The comparison is between survivors and fresh parts. It does not say that any part gains life. Among all parts built, the fraction that completes both burn-in and a mission of length \(t\) is \(S(a+t)\), which is less than \(S(t)\) for every slope. For \(\beta<1\) the survivors are better because weak parts fail in the factory instead of in the field. If \(a>t\), burn-in also removes parts that would have completed the mission.

**Assumptions.** Burn-in lasts \(t_b\) and shortens every life by the same factor \(A\), so that a part with life \(T\) in use would live \(T/A\) in burn-in. Damage adds linearly, does not heal, and burn-in introduces no new failure mode.

## Lemma 1: equivalent age

*A part survives burn-in if \(T>a\), with \(a=At_b\), and its residual life is then \(T-a\).*

*Proof.* Burn-in uses up the fraction \(t_b/(T/A)=At_b/T\) of the life. The part survives if this is below one, that is, if \(T>At_b\). It fails after a further time \(R\) in use when the two fractions add to one:

\[
\frac{At_b}{T}+\frac{R}{T}=1\quad\Longrightarrow\quad R=T-At_b=T-a .\qquad\blacksquare
\]

Each survivor has therefore lost the time \(a\). Any improvement must come from the removal of weak parts.

## Proof of the theorem

The event \(T>a+t\) is contained in the event \(T>a\). The definition of conditional probability gives

\[
S_a(t)=P(T-a>t\mid T>a)=\frac{P(T>a+t)}{P(T>a)}=\frac{e^{-H(a+t)}}{e^{-H(a)}}=e^{-[H(a+t)-H(a)]},
\]

which is (1). Now hold \(t\) fixed and vary the age:

\[
\frac{\partial}{\partial a}\ln S_a(t)=\frac{\partial}{\partial a}\left[H(a)-H(a+t)\right]=h(a)-h(a+t). \tag{3}
\]

The hazard varies as \(t^{\beta-1}\). It falls with time if \(\beta<1\), is constant if \(\beta=1\), and rises if \(\beta>1\). The right side of (3) is therefore positive, zero or negative in the three cases. Since \(S_0(t)=S(t)\), integration over age gives

\[
\ln\frac{S_a(t)}{S(t)}=\int_0^a\left[h(s)-h(s+t)\right]ds .
\]

For \(\beta<1\) the hazard diverges at \(s=0\), but as \(s^{\beta-1}\) with \(\beta-1>-1\), so the integral is finite. It has the sign of its integrand, which proves (2). \(\blacksquare\)

The proof uses only the monotonic hazard. Equation (3) also shows that, within the model, a longer burn-in keeps improving the survivors when \(\beta<1\) and keeps worsening them when \(\beta>1\).

## Corollary: quantiles

Let \(t_q(a)\) be the time by which a fraction \(q\) of the survivors has failed. Setting \(S_a(t_q)=1-q\) in (1) and taking the logarithm,

\[
\left(\frac{a+t_q}{\eta}\right)^{\beta}=\left(\frac{a}{\eta}\right)^{\beta}-\ln(1-q),
\]

and therefore

\[
t_q(a)=\eta\left[\left(\frac{a}{\eta}\right)^{\beta}-\ln(1-q)\right]^{1/\beta}-a. \tag{4}
\]

If \(\beta<1\), then at the fresh quantile \(t_q(0)\) the survivors have \(S_a>S=1-q\). Since \(S_a\) decreases with time, they reach \(1-q\) later, so \(t_q(a)>t_q(0)\). For \(\beta>1\) the inequalities reverse.

## Lemma 2: mean residual life

*With \(x=(a/\eta)^\beta\) and the incomplete gamma function \(\Gamma(s,x)=\int_x^\infty v^{s-1}e^{-v}dv\),*

\[
m(a)=E[T-a\mid T>a]=\frac{\eta}{\beta}\,e^{x}\,\Gamma\!\left(\frac1\beta,x\right),\qquad m'(a)=h(a)m(a)-1. \tag{5}
\]

*The derivative is positive for \(\beta<1\), zero for \(\beta=1\) and negative for \(\beta>1\).*

*Proof.* The mean of a positive variable is the integral of its survival function. With \(u=a+t\),

\[
m(a)=\int_0^\infty S_a(t)\,dt=e^{H(a)}\int_a^\infty e^{-H(u)}\,du .
\]

Substitute \(v=(u/\eta)^\beta\), so that \(u=\eta v^{1/\beta}\) and \(du=(\eta/\beta)v^{1/\beta-1}dv\). The lower limit becomes \(x\), and the first formula follows.

To find the derivative, differentiate the product. The factor \(e^{H(a)}\) contributes \(h(a)m(a)\), and the lower limit contributes \(-e^{H(a)}e^{-H(a)}=-1\).

For the sign, note that the density of the residual life is \(-\partial S_a/\partial t=h(a+t)S_a(t)\), whose integral is one. Hence

\[
h(a)m(a)-1=\int_0^\infty\left[h(a)-h(a+t)\right]S_a(t)\,dt ,
\]

and the bracket has the sign found after (3). \(\blacksquare\)

**Remark: selection against ageing.** The mean total life of the survivors is \(E[T\mid T>a]=a+m(a)\). Its derivative is \(1+m'=hm\). Removing short lives thus raises the mean total life at the rate \(hm\), while ageing consumes life at the rate one. Selection wins for \(\beta<1\), ageing wins for \(\beta>1\), and they balance for \(\beta=1\).

**Two closed cases.** For \(\beta=1/2\), \(x=\sqrt{a/\eta}\) and \(\Gamma(2,x)=(1+x)e^{-x}\), so

\[
m(a)=2\eta\left(1+\sqrt{a/\eta}\right).
\]

The mean is \(2\eta\), \(3\eta\) and \(4\eta\) at \(a/\eta=0\), 0.25 and 1. For \(\beta=2\), (5) gives \(0.886\,\eta\), \(0.683\,\eta\) and \(0.379\,\eta\) at the same ages. At \(a=\eta\) the selection rate \(hm\) is 2.00 in the first case and 0.758 in the second.

**Late ages.** One integration by parts gives \(\Gamma(s,x)=x^{s-1}e^{-x}+(s-1)\Gamma(s-1,x)\). For large \(x\) the last function is approximately \(x^{s-2}e^{-x}\). With \(s=1/\beta\) and \(h(a)=(\beta/\eta)x^{1-1/\beta}\),

\[
h(a)m(a)=x^{1-1/\beta}e^x\,\Gamma\!\left(\frac1\beta,x\right)\simeq1+\frac{1/\beta-1}{x}.
\]

To leading order \(m\simeq1/h(a)=(\eta/\beta)(a/\eta)^{1-\beta}\). It grows without limit for \(\beta<1\) and tends to zero for \(\beta>1\).

## Corollary: few failures in the mission

A mission of length \(t_m\) has the failure fraction \(1-e^{-\Delta H}\), where \(\Delta H=H(a+t_m)-H(a)\). If \(\Delta H\ll1\), the fraction is approximately \(\Delta H\). Dividing by the fresh value \(H(t_m)\), also taken to be much less than one, and writing \(r=a/t_m\),

\[
\rho=\frac{(a+t_m)^\beta-a^\beta}{t_m^\beta}=(1+r)^\beta-r^\beta. \tag{6}
\]

The scale \(\eta\) has cancelled. For a short burn-in, \(r\ll1\), expansion of the first term gives \(\rho\simeq1+\beta r-r^\beta\). If \(\beta<1\), the term \(r^\beta\) dominates for small enough \(r\), and the change is then much larger than \(r\) itself. If \(\beta>1\), the leading change for small enough \(r\) is the increase \(\beta r\); when \(\beta\) is close to one, \(r^\beta\) still cancels most of it at moderate \(r\) (for \(\beta=1.05\) and \(r=0.1\), \(\rho=1.016\)). For \(r\gg1\), \(\rho\simeq\beta r^{\beta-1}\), which tends to zero for \(\beta<1\) and grows without limit for \(\beta>1\). In the latter case \(\rho\) is the ratio of failure fractions only while \(\Delta H\ll1\); that ratio can never exceed the reciprocal of the fresh failure fraction.

## Two modes in one oxide

A gate oxide can fail at defects (the extrinsic mode) or by wear-out of sound oxide. If the modes are independent, their survival probabilities multiply and their cumulative hazards add. Equation (3) then holds with the total hazard: for a fixed mission, more burn-in helps while \(h_{\rm tot}(a)>h_{\rm tot}(a+t_m)\) and harms when the inequality is reversed.

Consider a chip with 7.0 nm SiO\(_2\), used at 3.3 V and 85 °C for ten years (87,660 h) and burned in for 6 h at 4.5 V and 125 °C. The chip-level parameters at use are

- extrinsic: \(\beta=0.4\), \(\eta=10^{10}\) h;
- wear-out: \(\beta=4\), \(\eta=6\times10^5\) h.

The field \(E=V/d\) is 4.714 MV/cm in use and 6.429 MV/cm in burn-in. Life is taken to vary as \(e^{-\gamma E}\) with \(\gamma=3.5\) cm/MV, and with temperature through an activation energy of 0.6 eV. The two factors are

\[
e^{3.5(6.429-4.714)}\simeq403,\qquad
\exp\left[\frac{0.6\ \text{eV}}{k}\left(\frac1{358.15\ \text{K}}-\frac1{398.15\ \text{K}}\right)\right]\simeq7.05 .
\]

Their product is \(A\simeq2844\), so \(a=6A\simeq1.71\times10^4\) h, or 1.95 years, and \(r=0.195\).

For the extrinsic mode, \(H(a)=4.930\times10^{-3}\), \(H(t_m)=9.487\times10^{-3}\) and \(H(a+t_m)=1.0186\times10^{-2}\). After burn-in the mission costs

\[
\Delta H=1.0186\times10^{-2}-4.930\times10^{-3}=5.256\times10^{-3}.
\]

The failure fraction falls from 0.944 % to 0.524 %, and \(\rho=0.554\). For wear-out, \(H(t_m)=4.556\times10^{-4}\), while \(\Delta H=9.282\times10^{-4}-6.5\times10^{-7}=9.275\times10^{-4}\). The fraction rises from 0.046 % to 0.093 %, and \(\rho=2.04\). The same treatment nearly halves one mode and doubles the other. Together they fall from 0.989 % to 0.616 %, because the extrinsic fall of 0.42 percentage points exceeds the wear-out rise of 0.05.

The time to 0.5 % failures shows the same contrast. Since \(-\ln(0.995)=5.013\times10^{-3}\), (4) gives for the extrinsic mode

\[
t_q(0)=10^{10}(5.013\times10^{-3})^{2.5}\simeq1.78\times10^4\ \text{h},
\]
\[
t_q(a)=10^{10}(9.943\times10^{-3})^{2.5}-1.71\times10^4\simeq8.15\times10^4\ \text{h}.
\]

For wear-out it falls from \(1.60\times10^5\) h to \(1.43\times10^5\) h. That loss is almost the whole of \(a\), because burn-in removes hardly any parts by wear-out and selection has little to act on.

The extrinsic gain is paid for by a burn-in fallout of 0.49 %. Counting this mode alone, 98.99 % of all built parts complete the mission with burn-in and 99.06 % without it.

## How far the example can be trusted

The oxide thickness and use voltage are typical of 3.3 V CMOS circuits. The life parameters are assumed for illustration and are not data for a particular process. The extrinsic \(\eta\) is a fitting scale for the first per cent of failures. It is not a life that a chip could reach, so (5) should not be applied to that mode here.

The assumption most directly in question is the common factor \(A\). Suppose that a defect acts as a local thinning of the oxide, with \(1/d_{\rm loc}=1/d+u\). Let \(\eta_i\) be the wear-out scale, taken as the life at nominal thickness, and \(V_u,V_b\) the use and burn-in voltages. The lives in use and in burn-in are

\[
T=\eta_i e^{-\gamma V_uu},\qquad T_b=\frac{\eta_i}{A}e^{-\gamma V_bu}=\frac{\eta_i}{A}\left(\frac{T}{\eta_i}\right)^{V_b/V_u}.
\]

Burn-in removes the parts with \(T_b<t_b\), that is, those with \(T<a_*\), where

\[
a_*=\eta_i\left(\frac{a}{\eta_i}\right)^{V_u/V_b}\simeq4.41\times10^4\ \text{h}.
\]

This exceeds \(a\) because \(a<\eta_i\) and \(V_u<V_b\): thinner spots are accelerated more. The local thickness at the cut-off is 6.04 nm. A survivor has the residual life \(T(1-t_b/T_b)=T[1-(a_*/T)^{V_b/V_u}]\). Counting the parts for which this is shorter than the mission, on a dense list of extrinsic lifetimes, gives 0.35 % failures instead of 0.52 %. The burn-in fallout rises from 0.49 % to 0.72 %. These figures take the chip-level \(\eta_i\) as the nominal life of a defect spot. A spot covers far less area than the chip, and its scale is larger by the area ratio to the power \(1/\beta\). For an area ratio of \(10^8\) and \(\beta=4\) the scale is 100 times larger, the cut-off moves to \(1.5\times10^5\) h and 5.1 nm, the fallout is 1.17 % and the mission failures are 0.19 %. The direction of the change is the same, but its size depends on this choice.

Three other changes keep a common \(A\) but alter its value. In each, the Weibull parameters at use are held fixed.

| Case | \(a\) (h) | Extrinsic | Both modes |
|---|---:|---:|---:|
| Reference | 17,100 | 0.52 % | 0.62 % |
| Gate depletion | 12,400 | 0.56 % | 0.64 % |
| Oven 10 K cooler | 10,900 | 0.58 % | 0.65 % |
| Reciprocal-field law | 151,000 | 0.24 % | 2.32 % |

Gate depletion means that part of the voltage drops in the polysilicon. For doping \(N=10^{20}\) cm\(^{-3}\) the oxide field solves \(Ed+(\varepsilon_{\rm ox}E)^2/(2e\varepsilon_{\rm Si}N)=V\), with relative permittivities 3.9 and 11.7.

The last row replaces \(e^{-\gamma E}\) by \(e^{G/E}\), with \(G=\gamma E_b^2\) chosen to give the same slope at the burn-in field \(E_b\). The mean slope between the two fields is then 4.8 cm/MV instead of 3.5 cm/MV, and \(a\) exceeds the mission itself. The extrinsic mode improves further, but wear-out raises the total above its fresh value of 0.99 %. The sign of the net benefit can thus depend on the field law when the lives at use are held fixed. It also depends on where the two laws are matched: with equal slopes at the use field instead, \(a\simeq3450\) h and the total is 0.75 %, still below the fresh value. The \(G\simeq145\) MV/cm of the table tests only the curvature of the law. It is smaller than the tunnelling exponent of the oxide, about 240 MV/cm, and a \(G\) of that size would give \(a>3\times10^7\) h, which is incompatible with the wear-out scale assumed here. If the wear-out life were instead held fixed at burn-in conditions, \(\eta_i\) would grow in proportion to \(a\). The ratio \(a/\eta_i\) would stay the same while \(t_m/\eta_i\) fell, so wear-out in the mission would become rarer than in the reference case.

Burn-in also drives a tunnelling current. A WKB estimate, integrated numerically over a free-electron supply at 125 °C with a 3.1 eV barrier and an oxide mass of \(0.42\,m_e\), gives about \(5\times10^{-9}\) A/cm\(^2\). This is an order of magnitude at best: an oxide mass of \(0.5\,m_e\) lowers it about 30-fold, a change of 0.1 eV in the barrier changes it about 6-fold, and gate depletion lowers it about 3-fold. The heating by this current is about \(2\times10^{-8}\) W/cm\(^2\), far too small to matter; self-heating of the circuit by channel leakage and switching is a separate matter and is not included. The charge passed in 6 h is about 100 μC/cm\(^2\), with the same uncertainty as the current. How much of it is trapped, and whether it creates new defects, lies outside the model. If burn-in does create damage of a new kind, Lemma 1 fails and the improvement for \(\beta<1\) is no longer assured.

Numerical values quoted here were computed with a short program.
